# Does mass loss from heated MoS2 mean that molybdenum evaporated?: verification in Python

```python
"""
Result under test: complete conversion of MoS2 to retained solid MoO3
lowers the solid mass by 1-r, r = M(MoO3)/M(MoS2), about 10 percent.
With converted fraction x and evaporated Mo fraction e (both relative to
initial Mo), the fractional mass loss is L = x*(1-r) + r*e.
Assumptions: pure dry MoS2; sulfur of converted sulfide leaves as gas;
the only solid oxide is MoO3 except where another solid is named.
Vapour data, diffusivity and densities are rough illustrative inputs.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import linprog
from pyscf.data import elements

# Standard atomic weights in g/mol, checked against a separate table.
weight = {"O": 15.999, "S": 32.06, "Mo": 95.95}
for symbol, number in (("O", 8), ("S", 16), ("Mo", 42)):
    assert abs(weight[symbol] - elements.MASSES[number]) < 0.02

formula = {
    "MoS2": {"Mo": 1, "S": 2}, "MoO3": {"Mo": 1, "O": 3},
    "MoO2": {"Mo": 1, "O": 2}, "Mo": {"Mo": 1},
    "O2": {"O": 2}, "SO2": {"S": 1, "O": 2}, "SO3": {"S": 1, "O": 3},
}
molar = {name: sum(weight[a] * n for a, n in atoms.items())
         for name, atoms in formula.items()}
r = molar["MoO3"] / molar["MoS2"]
full_loss = (2 * weight["S"] - 3 * weight["O"]) / molar["MoS2"]


def balance(gas):
    """Stoichiometric changes per mole MoS2, from the null space."""
    species = ["MoS2", "O2", "MoO3", gas]
    matrix = sp.Matrix([[formula[s].get(a, 0) for s in species]
                        for a in ("Mo", "S", "O")])
    vectors = matrix.nullspace()
    assert len(vectors) == 1
    vector = -vectors[0] / vectors[0][0]
    return dict(zip(species, vector))


reaction = balance("SO2")
for gas in ("SO2", "SO3"):
    change = balance(gas)
    gas_side_loss = float(change[gas]) * molar[gas]
    gas_side_loss += float(change["O2"]) * molar["O2"]
    assert abs(gas_side_loss / molar["MoS2"] - full_loss) < 1e-12
    assert change["MoO3"] == 1
assert 0.09 < full_loss < 0.11


def evaporated_fraction(loss, converted):
    return (loss - converted * (1 - r)) / r


# Random atom ledger: count atoms in the residue and molecules in the gas.
rng = np.random.default_rng(7)
sites = 200000
converted = rng.random(sites) < 0.85
evaporated = converted & (rng.random(sites) < 0.12)
atoms_left = {"Mo": np.sum(~evaporated), "S": 2 * np.sum(~converted),
              "O": 3 * np.sum(converted & ~evaporated)}
residue = sum(weight[a] * n for a, n in atoms_left.items())
ledger_loss = 1 - residue / (sites * molar["MoS2"])
so2_count = 2 * np.sum(converted)
x_ledger = so2_count / (2 * sites)
e_inferred = evaporated_fraction(ledger_loss, x_ledger)
e_counted = np.mean(evaporated)
assert abs(e_inferred - e_counted) < 1e-10


def evaporation_bounds(loss):
    return max(0.0, (loss - (1 - r)) / r), loss


def optimized_bounds(loss, solids):
    """Extreme evaporated Mo fraction for any mixture of named solids."""
    count = len(solids)
    equations = [[1.0] * (count + 1),
                 [molar[s] / molar["MoS2"] for s in solids] + [0.0]]
    answers = []
    for sign in (1, -1):
        cost = [0.0] * count + [sign]
        fit = linprog(cost, A_eq=equations, b_eq=[1, 1 - loss],
                      bounds=[(0, 1)] * (count + 1), method="highs")
        assert fit.success
        answers.append(fit.x[-1])
    return answers


for loss in (0.03, 0.06, full_loss, 0.15, 0.35, 0.70):
    assert np.allclose(evaporation_bounds(loss),
                       optimized_bounds(loss, ["MoS2", "MoO3"]), atol=1e-7)
assert abs(optimized_bounds(0.15, ["MoS2", "MoO3", "MoO2"])[0]) < 1e-7
moo2_loss = 1 - molar["MoO2"] / molar["MoS2"]
metal_limit = 1 - weight["Mo"] / molar["MoS2"]
all_solids = ["MoS2", "MoO3", "MoO2", "Mo"]
assert optimized_bounds(metal_limit - 0.01, all_solids)[0] < 1e-7
assert optimized_bounds(metal_limit + 0.01, all_solids)[0] > 1e-3

# Worked sample. Masses in mg; 1 mg/(g/mol) is 1 mmol.
mass0 = 20.0
amount0 = mass0 / molar["MoS2"]
mass_final = amount0 * molar["MoO3"]
mass_lost = mass0 - mass_final
mass_so2 = amount0 * float(reaction["SO2"]) * molar["SO2"]
mass_o2 = -amount0 * float(reaction["O2"]) * molar["O2"]
assert abs(mass_so2 - mass_o2 - mass_lost) < 1e-10
false_mo_loss = mass_lost / (amount0 * weight["Mo"])

# Rough evaporation model for the trimer (MoO3)3.
temperature, hot_temperature = 773.0, 973.0       # K
hours = 2.0
reference_temperature, reference_torr = 1000.0, 1.0
enthalpy_ev = 3.4                                # per trimer
diffusivity = 3e-5                               # m2/s
column, opening = 5e-3, 2e-5                     # m, m2
trimer = 3 * molar["MoO3"] * 1e-3                # kg/mol
k_ev = const.k / const.e


def vapour_torr(temp):
    exponent = -enthalpy_ev / k_ev * (1/temp - 1/reference_temperature)
    return reference_torr * np.exp(exponent)


def still_air_flux(temp):
    pressure = vapour_torr(temp) * const.torr
    return diffusivity * trimer * pressure / (const.R * temp * column)


def free_flux(temp):
    pressure = vapour_torr(temp) * const.torr
    return pressure * np.sqrt(trimer / (2 * np.pi * const.R * temp))


def evaporated_mg(flux):
    return flux * opening * hours * 3600 * 1e6


# Integrate the vapour-pressure slope from the reference temperature.
for temp in (temperature, hot_temperature):
    log_ratio = quad(lambda t: enthalpy_ev / (k_ev * t*t),
                     reference_temperature, temp)[0]
    assert abs(np.exp(log_ratio) * reference_torr / vapour_torr(temp)
               - 1) < 1e-8

# Integrate the outward half of the Maxwell velocity distribution.
particle_mass = trimer / const.N_A
speed = np.sqrt(const.k * temperature / particle_mass)
mean_outward = speed * quad(
    lambda u: u * np.exp(-u*u/2) / np.sqrt(2*np.pi), 0, 12)[0]
vapour_density = (vapour_torr(temperature) * const.torr * trimer
                  / (const.R * temperature))
assert abs(vapour_density * mean_outward / free_flux(temperature)
           - 1) < 1e-8

# Time-dependent diffusion through an initially vapour-free gas column.
cells = 100
dz = column / cells
relaxation = column**2 / diffusivity
dt = relaxation / 100
coupling = diffusivity * dt / dz**2
bands = np.zeros((3, cells - 1))
bands[0, 1:] = -coupling
bands[1] = 1 + 2 * coupling
bands[2, :-1] = -coupling
density = np.zeros(cells - 1)
for step in range(500):
    right = density.copy()
    right[0] += coupling * vapour_density
    density = solve_banded((1, 1), bands, right)
exit_flux = diffusivity * density[-1] / dz
assert abs(exit_flux / still_air_flux(temperature) - 1) < 1e-5

evap_cool = evaporated_mg(still_air_flux(temperature))
evap_hot = evaporated_mg(still_air_flux(hot_temperature))
evap_ceiling = evaporated_mg(free_flux(temperature))
assert 100 * evap_cool < 0.01 * mass_lost
assert evap_hot > 0.5 * mass_lost
assert evap_hot < mass_final

# Other errors for the same sample.
moisture = 0.01
wet_loss = moisture + (1 - moisture) * full_loss
wet_false_e = evaporated_fraction(wet_loss, 1.0)
deficiency = 0.05
deficient_loss = full_loss + deficiency * weight["O"] / molar["MoS2"]
deficient_false_e = evaporated_fraction(deficient_loss, 1.0)
balance_error = 0.02
balance_e = balance_error / mass_final
density_sulfide, density_oxide = 5.0, 4.7         # mg/mm3
air_molar_mass, room_temperature = 0.029, 293.0   # kg/mol, K


def air_density(temp):
    # kg/m3 times 1e-3 gives mg/mm3.
    return const.atm * air_molar_mass / (const.R * temp) * 1e-3


buoyancy_gain = (mass0 / density_sulfide * air_density(room_temperature)
                 - mass_final / density_oxide * air_density(temperature))
low15, high15 = evaporation_bounds(0.15)
low6, high6 = evaporation_bounds(0.06)

print(f"Atomic weights O, S, Mo: {weight['O']:.3f}, "
      f"{weight['S']:.2f}, {weight['Mo']:.2f} g/mol")
print(f"Molar mass MoS2: {molar['MoS2']:.3f} g/mol")
print(f"Molar mass MoO3: {molar['MoO3']:.3f} g/mol")
print(f"Two S removed: {2*weight['S']:.3f} g/mol")
print(f"Three O added: {3*weight['O']:.3f} g/mol")
print(f"Net loss: {molar['MoS2']-molar['MoO3']:.3f} g/mol")
print("O2 consumed, SO2 released per MoS2:",
      -reaction["O2"], reaction["SO2"])
print(f"Residue ratio r: {r:.5f}")
print(f"Loss for full conversion, Mo retained: {100*full_loss:.2f} %")
print(f"Loss for retained MoO2: {100*moo2_loss:.2f} %")
print(f"Loss limit with all Mo retained: {100*metal_limit:.2f} %")
print(f"Initial mass: {mass0:.2f} mg")
print(f"Initial amount: {amount0:.5f} mmol")
print(f"Final MoO3 mass: {mass_final:.3f} mg")
print(f"Solid mass lost: {mass_lost:.3f} mg")
print(f"SO2 released: {mass_so2:.3f} mg")
print(f"O2 consumed: {mass_o2:.3f} mg")
print(f"Initial Mo mass: {amount0*weight['Mo']:.3f} mg")
print(f"False Mo loss if missing mass is metal: {100*false_mo_loss:.2f} %")
print(f"6 % loss: allowed Mo evaporation {100*low6:.2f} to {100*high6:.2f} %")
print(f"6 % loss, no evaporation: conversion {100*0.06/full_loss:.2f} %")
print(f"15 % loss, only MoO3: Mo evaporation {100*low15:.2f} "
      f"to {100*high15:.2f} %")
print(f"Ledger conversion from SO2: {100*x_ledger:.2f} %")
print(f"Ledger mass loss: {100*ledger_loss:.2f} %")
print(f"Ledger Mo evaporation inferred, counted: {100*e_inferred:.2f}, "
      f"{100*e_counted:.2f} %")
print(f"Temperature, hotter case: {temperature:.0f}, "
      f"{hot_temperature:.0f} K; time {hours:.0f} h")
print(f"Rough vapour reference: {reference_torr:.0f} Torr at "
      f"{reference_temperature:.0f} K")
print(f"Rough trimer sublimation enthalpy: {enthalpy_ev:.1f} eV")
print(f"Rough diffusivity: {diffusivity*1e4:.1f} cm2/s")
print(f"Gas column: {column*1e3:.1f} mm; opening {opening*1e4:.1f} cm2")
print(f"Diffusion relaxation time: {relaxation:.2f} s")
print(f"Vapour pressure at 773 K: {vapour_torr(temperature):.1e} Torr")
print(f"Vapour pressure at 973 K: {vapour_torr(hot_temperature):.2f} Torr")
print(f"Still-air evaporation at 773 K: {evap_cool:.1e} mg")
print(f"Same with 100 times the pressure: {100*evap_cool:.1e} mg")
print(f"Free-molecular ceiling at 773 K: {evap_ceiling:.2f} mg")
print(f"Still-air evaporation at 973 K: {evap_hot:.1f} mg")
print(f"Moisture assumed: {100*moisture:.1f} %; "
      f"apparent loss {100*wet_loss:.2f} %")
print(f"False Mo evaporation from moisture: {100*wet_false_e:.2f} %")
print(f"Oxygen deficiency: {deficiency:.2f} per Mo; "
      f"loss {100*deficient_loss:.2f} %")
print(f"False Mo evaporation from deficiency: {100*deficient_false_e:.2f} %")
print(f"Balance error: {balance_error:.2f} mg; "
      f"error in Mo evaporation {100*balance_e:.2f} %")
print(f"Rough densities MoS2, MoO3: {density_sulfide:.1f}, "
      f"{density_oxide:.1f} g/cm3")
print(f"Apparent sample gain from buoyancy: {buoyancy_gain:.4f} mg")
print("PASS")
```

Output:

```
Atomic weights O, S, Mo: 15.999, 32.06, 95.95 g/mol
Molar mass MoS2: 160.070 g/mol
Molar mass MoO3: 143.947 g/mol
Two S removed: 64.120 g/mol
Three O added: 47.997 g/mol
Net loss: 16.123 g/mol
O2 consumed, SO2 released per MoS2: 7/2 2
Residue ratio r: 0.89928
Loss for full conversion, Mo retained: 10.07 %
Loss for retained MoO2: 20.07 %
Loss limit with all Mo retained: 40.06 %
Initial mass: 20.00 mg
Initial amount: 0.12495 mmol
Final MoO3 mass: 17.986 mg
Solid mass lost: 2.014 mg
SO2 released: 16.007 mg
O2 consumed: 13.993 mg
Initial Mo mass: 11.989 mg
False Mo loss if missing mass is metal: 16.80 %
6 % loss: allowed Mo evaporation 0.00 to 6.00 %
6 % loss, no evaporation: conversion 59.57 %
15 % loss, only MoO3: Mo evaporation 5.48 to 15.00 %
Ledger conversion from SO2: 85.07 %
Ledger mass loss: 17.79 %
Ledger Mo evaporation inferred, counted: 10.25, 10.25 %
Temperature, hotter case: 773, 973 K; time 2 h
Rough vapour reference: 1 Torr at 1000 K
Rough trimer sublimation enthalpy: 3.4 eV
Rough diffusivity: 0.3 cm2/s
Gas column: 5.0 mm; opening 0.2 cm2
Diffusion relaxation time: 0.83 s
Vapour pressure at 773 K: 9.3e-06 Torr
Vapour pressure at 973 K: 0.33 Torr
Still-air evaporation at 773 K: 7.2e-05 mg
Same with 100 times the pressure: 7.2e-03 mg
Free-molecular ceiling at 773 K: 0.58 mg
Still-air evaporation at 973 K: 2.1 mg
Moisture assumed: 1.0 %; apparent loss 10.97 %
False Mo evaporation from moisture: 1.00 %
Oxygen deficiency: 0.05 per Mo; loss 10.57 %
False Mo evaporation from deficiency: 0.56 %
Balance error: 0.02 mg; error in Mo evaporation 0.11 %
Rough densities MoS2, MoO3: 5.0, 4.7 g/cm3
Apparent sample gain from buoyancy: 0.0031 mg
PASS
```
